# Why adiabatic DFPT misses the doping shift of the graphene G mode: a numerical check

```python
# Doped-graphene G mode, Hartree atomic units. Result under test (Dirac cones, 2 spins x 2 valleys):
#   static response: intraband -|mu|/(pi v^2) cancels the interband change +|mu|/(pi v^2);
#   finite frequency, q->0: no intraband term, first-order shift = alpha*F,
#   F = |mu| + (w/4) ln|(w-2|mu|)/(w+2|mu|)|,  alpha = A D^2/(pi M w0 v^2).
# t hopping, b bond length, beta = -dln t/dln b, v = 3tb/2, D = 3 beta t/(2b) coupling per relative
# displacement u, A cell area, M atomic mass, w0 adiabatic frequency, mu chemical potential, T = kT.
# chi is the response per area to a unit coupling; F = pi v^2 (chi_dynamic - chi_adiabatic).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, fsolve
from scipy.special import expit

t, b, beta, w0 = 0.1, 2.7, 2.0, 0.0072
M = 12*sc.atomic_mass/sc.m_e
CM = sc.physical_constants['hartree-inverse meter relationship'][0]/100
BOHR = sc.physical_constants['Bohr radius'][0]
v, D, A = 1.5*t*b, 1.5*beta*t/b, 1.5*np.sqrt(3)*b*b
alpha = A*D*D/(np.pi*M*w0*v*v)
unit = 1/(np.pi*v*v)
fermi = lambda x, T: expit(-x/T)
def pieces(fn, pts, tol):
    pts = sorted(set(pts))
    return sum(quad(fn, x, y, epsabs=tol, epsrel=1e-10, limit=300)[0] for x, y in zip(pts[:-1], pts[1:]))

# screened static vertices: error is second order in the change of chi0
rng = np.random.default_rng(1)
R1, R2, R3 = rng.normal(size=(3, 6, 6)); bare = rng.normal(size=6)
chi0, Kern, dchi = -R1@R1.T/6, R2@R2.T/6, (R3+R3.T)/2
Pi = lambda c: bare@c@np.linalg.solve(np.eye(6)-Kern@c, bare)
scr = np.linalg.solve(np.eye(6)-Kern@chi0, bare)
err = lambda s, l: Pi(chi0+s*dchi)-Pi(chi0)-s*l@dchi@scr
assert abs(err(2e-4, scr)/err(1e-4, scr)-4) < 0.05 and abs(err(2e-4, bare)/err(1e-4, bare)-2) < 0.05

# displacement moves the Dirac points by tau*(beta/b^2) z x u
bonds = b*np.array([[0, 1], [np.sqrt(3)/2, -0.5], [-np.sqrt(3)/2, -0.5]])
uhat = np.array([np.cos(0.3), np.sin(0.3)]); u0 = 1e-4
for tau in (1, -1):
    Kpt = tau*np.array([4*np.pi/(3*np.sqrt(3)*b), 0])
    hop = t*(b/np.linalg.norm(bonds+u0*uhat, axis=1))**beta
    def resid(y):
        f = np.sum(hop*np.exp(1j*bonds@(Kpt+u0*y)))/u0
        return [f.real, f.imag]
    y = fsolve(resid, [0.0, 0.0], full_output=True)[0]
    assert np.linalg.norm(y-tau*(D/v)*np.array([-uhat[1], uhat[0]])) < 1e-3*D/v

# matrix elements from diagonalization
sx, sy = np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]])
th = (np.arange(24)+0.5)*2*np.pi/24
U = np.linalg.eigh(np.cos(th)[:, None, None]*sx+np.sin(th)[:, None, None]*sy)[1]
Mx = abs(np.conj(np.swapaxes(U, 1, 2))@sx@U)**2
assert np.allclose(Mx[:, 1, 1], np.cos(th)**2) and np.allclose(Mx[:, 0, 1], np.sin(th)**2)
intra_avg, inter_avg = Mx[:, 1, 1].mean(), Mx[:, 0, 1].mean()

# real-time drive of one valence state: only the interband sin^2 term responds
z1, e1 = 1+0.05j, 0.8
for ang in (0.0, 0.6, 1.3):
    n = np.array([np.cos(ang), np.sin(ang), 0.0]); out = []
    for lam in (1e-3, -1e-3):
        rhs = lambda tt, S: 2*np.cross(e1*n+np.array([lam*np.exp(-1j*z1*tt).real, 0, 0]), S)
        out.append(solve_ivp(rhs, (-300, 0), -n, method='DOP853', rtol=1e-10, atol=1e-12).y[0, -1])
    assert abs((out[0]-out[1])/2e-3-(4*e1*np.sin(ang)**2/(z1**2-4*e1**2)).real) < 1e-4
# relaxation toward the instantaneous equilibrium occupation
for G in (0.2, 5.0):
    nn = solve_ivp(lambda tt, x: -G*(x-np.cos(tt)), (-40*np.pi, 0), [0.0], rtol=1e-9, atol=1e-11).y[0, -1]
    assert abs(nn-G*G/(G*G+1)) < 1e-6

# finite-q intraband response from the definition (v=1, mu=1, T=0.05, q along x)
xg, wg = np.polynomial.legendre.leggauss(400)
kk = (1.2+xg)[:, None]; an = ((np.arange(256)+0.5)*2*np.pi/256)[None, :]; q = 0.01
kp, km = kk*np.exp(1j*an)+q/2, kk*np.exp(1j*an)-q/2
pp, pm = kp/abs(kp), km/abs(km)
mel = {'par': abs((pm+np.conj(pp))/2)**2, 'perp': abs((-1j*pm+1j*np.conj(pp))/2)**2}
def intra_q(w, key):
    val = (fermi(abs(km)-1, 0.05)-fermi(abs(kp)-1, 0.05))/(abs(km)-abs(kp)+w)*mel[key]
    return 4*np.sum(wg[:, None]*kk*val)/256/(2*np.pi)
def intra_formula(s, key):
    I = 1/np.sqrt(1-s*s)
    return (I-1)/s**2-0.5 if key == 'par' else I-(I-1)/s**2-0.5
for key, c2 in (('par', 3/8), ('perp', 1/8)):
    assert abs(intra_q(0.0, key)/(2/np.pi)+0.5) < 1e-3
    assert abs(intra_q(q/0.6, key)/(2/np.pi)/intra_formula(0.6, key)-1) < 2e-3
    assert abs(intra_q(q/0.05, key)/(2/np.pi)/(c2*0.05**2)-1) < 5e-3

# dynamic interband change: principal-value definition against the closed forms
def F_def(mu, T, w):
    c, m = w/2, abs(mu); top = 2*max(m, w)+40*T
    occ = (lambda e: fermi(e-mu, T)+fermi(e+mu, T)) if T > 0 else (lambda e: float(e < m))
    h = lambda e: inter_avg*e*occ(e)
    pts = [0, c, m, top]+[p for p in (m-6*T, m+6*T) if 0 < p < top]
    return pieces(lambda e: (h(e)-h(c))/(e-c)+h(e)/(e+c), pts, 1e-12*w)+h(c)*np.log((top-c)/c)
F0 = lambda mu, w: abs(mu)+w/4*np.log(abs((w-2*abs(mu))/(w+2*abs(mu))))
F0c = lambda mu, z: abs(mu)+z/4*(np.log(z-2*abs(mu))-np.log(z+2*abs(mu)))
def thermal(fn, mu, T, w):
    lo, hi = mu-40*T, mu+40*T
    pts = [lo, mu, hi]+[p for p in (0, w/2, -w/2) if lo < p < hi]
    return pieces(lambda m: fermi(m-mu, T)*fermi(mu-m, T)/T*fn(m), pts, 1e-11*w)
for mu in (0.1, 0.49, 0.51, 0.9, -1.7):
    assert abs(F_def(mu, 0, 1.0)-F0(mu, 1.0)) < 1e-8
    assert abs(F_def(mu, 0.07, 1.0)-thermal(lambda m: F0(m, 1.0), mu, 0.07, 1.0)) < 1e-7
assert abs(F_def(0.02, 0, 1.0)/(-4*0.02**3/3)-1) < 2e-3
assert abs((F_def(20, 0, 1.0)-20)/(-1/80)-1) < 1e-3
xstar = brentq(lambda x: x-1/np.tanh(x), 1.01, 2)
assert abs(2*brentq(lambda m: F_def(m, 0, 1.0), 0.52, 1.0)-xstar) < 1e-7
dip = lambda T, w: w/2+w/4*np.log(np.pi*T*np.exp(-np.euler_gamma)/(2*w))
assert abs(F_def(0.5, 0.005, 1.0)-dip(0.005, 1.0)) < 1e-4
# static cancellation and linewidth at finite T
block = lambda mu, T, w: fermi(-w/2-mu, T)-fermi(w/2-mu, T)
for mu, T in ((0.0, 0.1), (0.45, 0.1), (1.0, 0.2)):
    inter = pieces(lambda e: 2*inter_avg*(fermi(e-mu, T)+fermi(e+mu, T)), [0, mu, mu+50*T], 1e-12)
    intra = -pieces(lambda e: 2*abs(e)*intra_avg*fermi(e-mu, T)*fermi(mu-e, T)/T, [mu-50*T, 0, mu, mu+50*T], 1e-12)
    assert abs(inter+intra) < 1e-9 and abs(inter-2*T*np.log(2*np.cosh(mu/(2*T)))) < 1e-9
    z = 1+1e-4j
    pts = [0, 0.5, 2, 10, 200]+[0.5+sg*d for sg in (1, -1) for d in (1e-4, 1e-3, 1e-2, 0.1)]
    im = pieces(lambda e: -(fermi(-e-mu, T)-fermi(e-mu, T))*e*(1/(2*e-z)+1/(2*e+z)).imag, pts, 1e-10)
    assert abs(im+np.pi/4*block(mu, T, 1.0)) < 1e-3

# full honeycomb zone, hoppings linear in u; a = D*u; Dirac results hold up to relative O((mu/t)^2)
N = 900; ph = np.exp(2j*np.pi*(np.arange(N)+0.5)/N)
dt = -(2/3)*(bonds/b)@uhat
f0 = t*(1+ph[:, None]+ph[None, :]); f1 = dt[0]+dt[1]*ph[:, None]+dt[2]*ph[None, :]
band = lambda a: abs(f0+a*f1)
zone = lambda x: 2*np.mean(x)/A
exc = lambda e, mu, T: -T*(np.logaddexp(0, (mu-e)/T)+np.logaddexp(0, (-mu-e)/T))
second = lambda fn, h: zone(fn(band(h))+fn(band(-h))-2*fn(band(0)))/h**2
muL, TL = 0.01, 0.001; e0 = band(0)
ad_lat = second(lambda e: exc(e, muL, TL)-exc(e, 0, TL), 1e-3)/unit
cube = lambda mu: pieces(lambda e: -6*e*exc(e, mu, TL), [0, muL, muL+50*TL], 1e-18)
ad_form = -(4/9)*(cube(muL)-cube(0))/t**2
assert abs(ad_lat/ad_form-1) < 0.02 and abs(ad_lat) < 0.01*muL
occ0 = fermi(e0-muL, TL)-fermi(-e0-muL, TL)
froz_lat = second(lambda e: e*occ0-(exc(e, muL, TL)-e), 1e-4)/unit
assert abs(froz_lat/(2*TL*np.log(2*np.cosh(muL/(2*TL))))-1) < 0.03
num = lambda e: fermi(e-muL, TL)-fermi(e+muL, TL)
assert abs(zone(num(band(1e-4))-num(band(-1e-4)))/2e-4) < 1e-5*2*muL*unit
zL = w0+0.002j; inter2 = (np.imag(np.conj(f0)*f1)/e0)**2
lat = lambda mu: zone((fermi(-e0-mu, TL)-fermi(e0-mu, TL))*inter2*(1/(zL-2*e0)-1/(zL+2*e0)))/unit
dirac = lambda mu: thermal(lambda m: F0c(m, zL).real, mu, TL, w0)+1j*thermal(lambda m: F0c(m, zL).imag, mu, TL, w0)
for mu in (w0/2, muL):
    dl, dd = lat(mu)-lat(0.0), dirac(mu)-dirac(0.0)
    assert abs(dl-dd) < 0.02*abs(dd)
# pole equation against the on-shell shift
mu = 0.01
pole = brentq(lambda w: w*w-w0*w0-2*w0*alpha*F0(mu, w), 0.9*w0, 1.1*w0, xtol=1e-16)
assert abs((pole-w0)/(alpha*F0(mu, w0))-1) < 3*alpha

print(f"t = {t} Ha, b = {b} bohr, beta = {beta}, w0 = {w0} Ha = {w0*CM:.1f} cm^-1")
print(f"M = {M:.1f} m_e, A = {A:.4f} bohr^2")
print(f"v = {v:.4f} a.u., D = {D:.5f} Ha/bohr, D/v = {D/v:.5f} bohr^-2")
print(f"1/(pi v^2) = {unit:.5f} a.u., alpha = {alpha:.4e}")
print(f"angular averages: intraband {intra_avg:.4f}, interband {inter_avg:.4f}")
print(f"budget at mu = {mu} Ha, T = 0:")
print(f" density = {mu*mu*unit:.4e} bohr^-2 = {mu*mu*unit*A:.4e} e/cell; DOS = {2*mu*unit:.5f} /(Ha bohr^2)")
print(f" static interband shift = {alpha*2*inter_avg*mu:+.4e} Ha = {alpha*2*inter_avg*mu*CM:+.3f} cm^-1")
print(f" static intraband shift = {-alpha*2*intra_avg*mu:+.4e} Ha = {-alpha*2*intra_avg*mu*CM:+.3f} cm^-1")
print(f" log argument = {abs((w0-2*mu)/(w0+2*mu)):.5f}, log term of F = {F0(mu, w0)-mu:+.5e} Ha")
print(f" F = {F0(mu, w0):.5e} Ha; dynamic shift = {alpha*F0(mu, w0):+.4e} Ha = {alpha*F0(mu, w0)*CM:+.3f} cm^-1")
print(f" pole-equation shift = {pole-w0:+.4e} Ha")
print(f" lattice adiabatic residue for hoppings linear in u, -(4/9)(mu/t)^2 mu alpha = {-4/9*(mu/t)**2*mu*alpha:+.3e} Ha = {-4/9*(mu/t)**2*mu*alpha*CM:+.4f} cm^-1")
print(f"lattice {N}x{N}, mu = {muL} Ha, kT = {TL} Ha (pi v^2 chi, Ha):")
print(f" adiabatic change from mu=0: zone sum {ad_lat:+.4e}, formula {ad_form:+.4e}")
print(f" frozen minus relaxed occupations: zone sum {froz_lat:.5e}, Dirac {2*TL*np.log(2*np.cosh(muL/(2*TL))):.5e}")
print(f" dynamic change at eta = {zL.imag} Ha: zone {dl.real:.4e}{dl.imag:+.4e}i, Dirac {dd.real:.4e}{dd.imag:+.4e}i")
print(f"dip at mu = {w0/2:.4f} Ha; x* = {xstar:.5f}; zero crossing mu = {xstar*w0/2:.5e} Ha")
kelvin = sc.physical_constants['hartree-kelvin relationship'][0]
print(f"kT = 1e-4 Ha = {1e-4*kelvin:.1f} K; kT = 1e-3 Ha = {1e-3*kelvin:.1f} K")
print("first-order dynamic shift alpha*F (cm^-1; the pole itself stays finite): mu(Ha), kT=0, kT=1e-4, kT=1e-3")
for m in (0.0, 0.002, 0.003, w0/2, 0.004, 0.005, 0.01, 0.015):
    cold = "diverges" if m == w0/2 else f"{alpha*F0(m, w0)*CM:+.3f}"
    print(f" {m:.4f}  {cold}  {alpha*F_def(m, 1e-4, w0)*CM:+.3f}  {alpha*F_def(m, 1e-3, w0)*CM:+.3f}")
for T in (1e-4, 1e-3):
    print(f"low-T dip formula, kT = {T}: F = {dip(T, w0):+.4e} Ha, shift = {alpha*dip(T, w0)*CM:+.3f} cm^-1")
g0 = np.pi*alpha*w0/2
print(f"FWHM unblocked = {g0:.4e} Ha = {g0*CM:.3f} cm^-1")
for m in (0.0, w0/2, 0.01):
    print(f"FWHM at mu = {m:.4f} Ha, kT = 1e-3 Ha: {g0*block(m, 1e-3, w0)*CM:.3f} cm^-1")
ql = 4*np.pi*BOHR/500e-9; s = v*ql/w0
print(f"q = 4pi/(500 nm) = {ql:.4e} bohr^-1, s = {s:.4f}")
print(f"intraband / |static intraband| at this q: parallel {2*intra_formula(s, 'par'):+.2e}, perpendicular {2*intra_formula(s, 'perp'):+.2e}")
for r in (0.1, 1.0, 10.0):
    print(f"restored intraband fraction at Gamma/w = {r}: {r*r/(1+r*r):.4f}")
print("done: every assertion held")
```

Running it gives:

```
t = 0.1 Ha, b = 2.7 bohr, beta = 2.0, w0 = 0.0072 Ha = 1580.2 cm^-1
M = 21874.7 m_e, A = 18.9400 bohr^2
v = 0.4050 a.u., D = 0.11111 Ha/bohr, D/v = 0.27435 bohr^-2
1/(pi v^2) = 1.94062 a.u., alpha = 2.8811e-03
angular averages: intraband 0.5000, interband 0.5000
budget at mu = 0.01 Ha, T = 0:
 density = 1.9406e-04 bohr^-2 = 3.6755e-03 e/cell; DOS = 0.03881 /(Ha bohr^2)
 static interband shift = +2.8811e-05 Ha = +6.323 cm^-1
 static intraband shift = -2.8811e-05 Ha = -6.323 cm^-1
 log argument = 0.47059, log term of F = -1.35679e-03 Ha
 F = 8.64321e-03 Ha; dynamic shift = +2.4902e-05 Ha = +5.465 cm^-1
 pole-equation shift = +2.4831e-05 Ha
 lattice adiabatic residue for hoppings linear in u, -(4/9)(mu/t)^2 mu alpha = -1.280e-07 Ha = -0.0281 cm^-1
lattice 900x900, mu = 0.01 Ha, kT = 0.001 Ha (pi v^2 chi, Ha):
 adiabatic change from mu=0: zone sum -4.8719e-05, formula -4.8350e-05
 frozen minus relaxed occupations: zone sum 1.00492e-02, Dirac 1.00001e-02
 dynamic change at eta = 0.002 Ha: zone 7.2343e-03+4.5583e-03i, Dirac 7.2343e-03+4.5583e-03i
dip at mu = 0.0036 Ha; x* = 1.19968; zero crossing mu = 4.31884e-03 Ha
kT = 1e-4 Ha = 31.6 K; kT = 1e-3 Ha = 315.8 K
first-order dynamic shift alpha*F (cm^-1; the pole itself stays finite): mu(Ha), kT=0, kT=1e-4, kT=1e-3
 0.0000  +0.000  -0.000  -0.149
 0.0020  -0.161  -0.168  -0.288
 0.0030  -0.832  -0.897  -0.265
 0.0036  diverges  -2.734  -0.075
 0.0040  -0.822  -0.967  +0.151
 0.0050  +1.096  +1.086  +0.997
 0.0100  +5.465  +5.465  +5.419
 0.0150  +8.928  +8.928  +8.918
low-T dip formula, kT = 0.0001: F = -4.3241e-03 Ha, shift = -2.734 cm^-1
low-T dip formula, kT = 0.001: F = -1.7949e-04 Ha, shift = -0.113 cm^-1
FWHM unblocked = 3.2585e-05 Ha = 7.152 cm^-1
FWHM at mu = 0.0000 Ha, kT = 1e-3 Ha: 6.771 cm^-1
FWHM at mu = 0.0036 Ha, kT = 1e-3 Ha: 3.570 cm^-1
FWHM at mu = 0.0100 Ha, kT = 1e-3 Ha: 0.012 cm^-1
q = 4pi/(500 nm) = 1.3300e-03 bohr^-1, s = 0.0748
intraband / |static intraband| at this q: parallel +4.22e-03, perpendicular +1.40e-03
restored intraband fraction at Gamma/w = 0.1: 0.0099
restored intraband fraction at Gamma/w = 1.0: 0.5000
restored intraband fraction at Gamma/w = 10.0: 0.9901
done: every assertion held
```
